# Variance of nuclear energy loss from Rutherford recoils in a thin target: test program

```python
# Result under test: the variance of the energy given to recoiling atoms is
#   Omega^2 = 4 pi Z1^2 Z2^2 e^4 N x [M1/(M1+M2)]^2   (Gaussian units)
# for independent Coulomb collisions in a thin random target.
# Z1, M1, E: ion charge number, mass, energy; Z2, M2: target atom;
# N: atoms per volume; x: thickness; k = Z1 Z2 e^2; b: impact parameter;
# T: recoil energy, at most Tmax; d: head-on distance of closest approach.
# Example units: eV, angstrom, atomic mass unit; thickness printed in nm.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def variance_per_areal_density(k, m1, m2):
    return 4 * math.pi * k**2 * (m1 / (m1 + m2))**2


def max_transfer(energy, m1, m2):
    return 4 * m1 * m2 * energy / (m1 + m2)**2


def head_on_distance(k, energy, m1, m2):
    return k * (m1 + m2) / (m2 * energy)


def gauss_nodes(n, low, high):
    z, w = np.polynomial.legendre.leggauss(n)
    return low + (high - low) * (z + 1) / 2, w * (high - low) / 2


# ---- Newtonian trajectories of both particles in the laboratory ----
def lab_collision(k, energy, m1, m2, b):
    """Return recoil energy and final forward velocity of the ion."""
    start = 1e4 * head_on_distance(k, energy, m1, m2)
    speed = math.sqrt(2 * energy / m1)

    def motion(t, y):
        dx, dy = y[0] - y[2], y[1] - y[3]
        f = k / (dx * dx + dy * dy)**1.5
        return [y[4], y[5], y[6], y[7], f * dx / m1, f * dy / m1,
                -f * dx / m2, -f * dy / m2]

    sol = solve_ivp(motion, (0, 2 * start / speed),
                    [-start, b, 0, 0, speed, 0, 0, 0],
                    method="DOP853", rtol=1e-10, atol=1e-11)
    assert sol.success
    end = sol.y[:, -1]
    return 0.5 * m2 * (end[6]**2 + end[7]**2), end[4]


worst_trajectory = 0.0
for k, energy, m1, m2 in [(2.3, 1.7, 11.0, 28.0), (0.8, 3.1, 75.0, 28.0),
                          (1.4, 2.0, 2000.0, 1.0)]:
    d = head_on_distance(k, energy, m1, m2)
    tmax = max_transfer(energy, m1, m2)
    fractions, weights = gauss_nodes(5, 0.0, 1.0)
    impacts = d / 2 * np.sqrt(1 / fractions - 1)
    recoils = np.array([lab_collision(k, energy, m1, m2, b)[0]
                        for b in impacts])
    # finite starting distance leaves relative errors of order 1e-4
    assert np.allclose(recoils, tmax / (1 + 4 * impacts**2 / d**2), rtol=1e-3)
    area_factor = math.pi * d**2 / (4 * fractions**2)
    measured = np.sum(weights * area_factor * recoils**2)
    error = abs(measured / variance_per_areal_density(k, m1, m2) - 1)
    worst_trajectory = max(worst_trajectory, error)
    assert error < 1e-3
    # area between two impact parameters against the 1/T^2 cross section
    c = math.pi * m1 * k**2 / (m2 * energy)
    ring = math.pi * (impacts[1]**2 - impacts[3]**2)
    assert abs(ring / (c * (1 / recoils[1] - 1 / recoils[3])) - 1) < 2e-3

# A light ion is turned back only above the predicted recoil fraction.
k, energy, m1, m2 = 2.3, 1.7, 11.0, 28.0
d = head_on_distance(k, energy, m1, m2)
turn = (1 + m1 / m2) / 2
for fraction, sign in [(turn - 0.01, 1), (turn + 0.01, -1)]:
    b = d / 2 * math.sqrt(1 / fraction - 1)
    assert sign * lab_collision(k, energy, m1, m2, b)[1] > 0

# ---- Cumulants from an explicit distribution of total loss ----
losses = np.arange(201)
single = np.zeros(201)
single[1:] = 1 / losses[1:]**2
single /= single.sum()
mean_hits = 1.5
total = np.zeros(200 * 25 + 1)
power = np.array([1.0])
for n in range(26):
    total[:len(power)] += (math.exp(-mean_hits) * mean_hits**n
                           / math.factorial(n) * power)
    power = np.convolve(power, single)
grid = np.arange(len(total))
centre = np.sum(total * grid)
for order in (2, 3):
    central = np.sum(total * (grid - centre)**order)
    assert abs(central / (mean_hits * np.sum(single * losses**order)) - 1) < 1e-8

# ---- Example: boron ions in a silicon slab ----
Z1, Z2, M1, M2 = 5, 14, 11.009, 28.086
E = 2.0e6
thickness_nm = 100.0
lattice = 5.431
N = 8 / lattice**3
areal = N * thickness_nm * 10
e2 = const.e / (4 * math.pi * const.epsilon_0) * 1e10
bohr = const.physical_constants["Bohr radius"][0] * 1e10
hartree = const.physical_constants["Hartree energy in eV"][0]
K = Z1 * Z2 * e2
D = head_on_distance(K, E, M1, M2)
TMAX = max_transfer(E, M1, M2)
C = math.pi * M1 * K**2 / (M2 * E)
variance = areal * variance_per_areal_density(K, M1, M2)
omega = math.sqrt(variance)
skewness = 0.5 * math.sqrt(TMAX / (areal * C))
hard_hits = areal * C * (1 / (0.01 * TMAX) - 1 / TMAX)

# ---- Scattering integral for bare and screened Coulomb potentials ----
screen_length = 0.8854 * bohr / (Z1**0.23 + Z2**0.23)
amplitudes = np.array([0.1818, 0.5099, 0.2802, 0.02817])
amplitudes /= amplitudes.sum()
decays = np.array([3.2, 0.9423, 0.4029, 0.2016])
angle_nodes, angle_weights = gauss_nodes(240, 0.0, math.pi / 2)
U = np.sin(angle_nodes)


def screening(r):
    return np.exp(-np.multiply.outer(r / screen_length, decays)) @ amplitudes


def recoil_fraction(b, d, screened):
    def phi(r):
        return screening(r) if screened else 1.0

    def radial(r):
        return 1 - d / r * phi(r) - (b / r)**2

    upper = 1.001 * (d / 2 + math.sqrt(d * d / 4 + b * b))
    r0 = brentq(radial, b, upper, xtol=1e-18, rtol=1e-15)
    root = 1 - d * U / r0 * phi(r0 / U) - (b * U / r0)**2
    integral = np.sum(angle_weights * np.cos(angle_nodes) / np.sqrt(root))
    theta = math.pi - 2 * b / r0 * integral
    return math.sin(theta / 2)**2


def moment(order, energy, screened, b_low=None, b_high=5.0):
    """Integral of T^order over collision area."""
    d = head_on_distance(K, energy, M1, M2)
    low = 1e-3 * d if b_low is None else b_low
    logs, w = gauss_nodes(80, math.log(low), math.log(b_high))
    b = np.exp(logs)
    t = max_transfer(energy, M1, M2) * np.array(
        [recoil_fraction(v, d, screened) for v in b])
    return np.sum(w * 2 * math.pi * b**2 * t**order)


# the omitted core of the impact-parameter range is of relative size 1e-5
assert abs(areal * moment(2, E, False) / variance - 1) < 1e-4
third = areal * moment(3, E, False)
assert abs(third / omega**3 / skewness - 1) < 1e-4
hard_edge = D / 2 * math.sqrt(1 / 0.01 - 1)
hard_share = moment(2, E, False, b_high=hard_edge) * areal / variance
assert abs(hard_share - 0.99) < 1e-3

# high-energy limit of the stopping in the universal potential
mean_loss = areal * moment(1, E, True)
epsilon = screen_length / D
assert abs(mean_loss / (2 * areal * C * math.log(epsilon)) - 1) < 0.05

energies = [2e4, 2e5, 2e6]
screen_ratios = [moment(2, en, True) / variance_per_areal_density(K, M1, M2)
                 for en in energies]
assert screen_ratios[0] < screen_ratios[1] < screen_ratios[2] < 1

# ---- Simulated nuclear losses with screened collisions ----
rng = np.random.default_rng(7)
table_b = np.geomspace(1e-3 * D, 1.0, 500)
table_t = TMAX * np.array([recoil_fraction(b, D, True) for b in table_b])
ions = 20000
counts = rng.poisson(areal * math.pi, ions)
sample_b = np.sqrt(rng.random(counts.sum()))
sample_t = np.exp(np.interp(np.log(np.maximum(sample_b, table_b[0])),
                            np.log(table_b), np.log(table_t)))
ion_loss = np.bincount(np.repeat(np.arange(ions), counts),
                       weights=sample_t, minlength=ions)
q16, q50, q84 = np.quantile(ion_loss, [0.16, 0.5, 0.84])
half_width = (q84 - q16) / 2
assert half_width < 0.1 * omega

# ---- Forward-going ions and electronic straggling ----
forward_share = (1 + M1 / M2) / 2
omega_forward = omega * math.sqrt(forward_share)
electron_mass = const.m_e / const.atomic_mass
variance_electronic = areal * Z2 * variance_per_areal_density(
    Z1 * e2, M1, electron_mass)
omega_electronic = math.sqrt(variance_electronic)

# ---- Slowing in the slab: Lindhard-Scharff stopping, straight path ----
speed_au = math.sqrt(2 * E / hartree / (M1 / electron_mass))
stopping = (N * 8 * math.pi * e2 * bohr * Z1**(7 / 6) * Z2
            / (Z1**(2 / 3) + Z2**(2 / 3))**1.5 * speed_au)
drag = stopping / math.sqrt(E)
length = thickness_nm * 10
electronic_loss = E - (math.sqrt(E) - drag * length / 2)**2


def exit_deficit(t, energy, remaining):
    """Exit energy of an unhit ion minus that of an ion hit with loss t."""
    shift = drag * remaining / 2
    return ((math.sqrt(energy) - shift)**2
            - (np.sqrt(energy - t) - shift)**2)


def slow_down(energy):
    sol = solve_ivp(lambda s, y: -drag * np.sqrt(y), (0, length), [energy],
                    rtol=1e-10, atol=1e-6)
    return sol.y[0, -1]


direct = slow_down(E) - slow_down(E - TMAX / 2)
assert abs(direct / exit_deficit(TMAX / 2, E, length) - 1) < 1e-6

slowed_variance = 0.0
for depth, w_depth in zip(*gauss_nodes(12, 0.0, length)):
    local_energy = (math.sqrt(E) - drag * depth / 2)**2
    t, w_t = gauss_nodes(60, 0.0, max_transfer(local_energy, M1, M2))
    local_c = math.pi * M1 * K**2 / (M2 * local_energy)
    deficit = exit_deficit(t, local_energy, length - depth)
    slowed_variance += N * w_depth * np.sum(w_t * local_c * deficit**2 / t**2)
slowing_ratio = slowed_variance / variance
assert 0.8 < slowing_ratio < 1

contact = 1.2e-5 * (M1**(1 / 3) + M2**(1 / 3))
assert D > 3 * contact

print(f"Ion B: Z1 = {Z1}, M1 = {M1} u")
print(f"Target Si: Z2 = {Z2}, M2 = {M2} u")
print(f"Ion energy E = {E:.3e} eV")
print(f"Slab thickness x = {thickness_nm:.0f} nm")
print(f"Si lattice constant = {lattice} angstrom")
print(f"Atom density N = {N:.5f} per angstrom^3")
print(f"Areal density N x = {areal:.3f} per angstrom^2")
print(f"e^2 = {e2:.4f} eV angstrom")
print(f"k = Z1 Z2 e^2 = {K:.2f} eV angstrom")
print(f"Mass factor M1/(M1+M2) = {M1 / (M1 + M2):.5f}")
print(f"Head-on distance d = {D:.3e} angstrom")
print(f"Rough nuclear contact distance = {contact:.1e} angstrom")
print(f"Largest recoil Tmax = {TMAX:.4e} eV")
print(f"Cross-section constant C = {C:.4f} eV angstrom^2")
print(f"N x C = {areal * C:.2f} eV")
print(f"Variance Omega^2 = {variance:.4e} eV^2")
print(f"Omega = {omega:.1f} eV = {omega / 1000:.3f} keV")
print(f"Skewness (bare Coulomb) = {skewness:.1f}")
print(f"Mean hits above 1% of Tmax = {hard_hits:.5f} per ion")
print(f"Variance share of those hits = {hard_share:.4f}")
print(f"Worst trajectory variance error = {worst_trajectory:.1e}")
print(f"Screening length = {screen_length:.4f} angstrom")
print(f"Screening length / d = {epsilon:.1f}")
for en, ratio in zip(energies, screen_ratios):
    print(f"Screened/bare variance at {en:.0e} eV = {ratio:.4f}")
print(f"Mean nuclear loss, screened = {mean_loss:.1f} eV")
print(f"Simulated ions = {ions}")
print(f"Simulated median nuclear loss = {q50:.0f} eV")
print(f"Simulated central 68% half-width = {half_width:.0f} eV")
print(f"Forward-going variance share = {forward_share:.4f}")
print(f"Recoil-loss rms, forward-going ions = {omega_forward:.1f} eV")
print(f"Bohr electronic rms scale = {omega_electronic:.1f} eV")
print(f"Nuclear/Bohr variance ratio = {variance / variance_electronic:.3f}")
print(f"Ion speed = {speed_au:.3f} atomic units")
print(f"Lindhard-Scharff stopping = {stopping:.1f} eV/angstrom")
print(f"Electronic loss in slab = {electronic_loss:.3e} eV")
print(f"Electronic loss / E = {electronic_loss / E:.4f}")
print(f"Variance ratio with slowing, straight path = {slowing_ratio:.4f}")
print("all assertions hold")
```

Printed output:

```
Ion B: Z1 = 5, M1 = 11.009 u
Target Si: Z2 = 14, M2 = 28.086 u
Ion energy E = 2.000e+06 eV
Slab thickness x = 100 nm
Si lattice constant = 5.431 angstrom
Atom density N = 0.04994 per angstrom^3
Areal density N x = 49.940 per angstrom^2
e^2 = 14.3996 eV angstrom
k = Z1 Z2 e^2 = 1007.98 eV angstrom
Mass factor M1/(M1+M2) = 0.28160
Head-on distance d = 7.015e-04 angstrom
Rough nuclear contact distance = 6.3e-05 angstrom
Largest recoil Tmax = 1.6184e+06 eV
Cross-section constant C = 0.6256 eV angstrom^2
N x C = 31.24 eV
Variance Omega^2 = 5.0561e+07 eV^2
Omega = 7110.6 eV = 7.111 keV
Skewness (bare Coulomb) = 113.8
Mean hits above 1% of Tmax = 0.00191 per ion
Variance share of those hits = 0.9900
Worst trajectory variance error = 1.0e-04
Screening length = 0.1427 angstrom
Screening length / d = 203.4
Screened/bare variance at 2e+04 eV = 0.5254
Screened/bare variance at 2e+05 eV = 0.9240
Screened/bare variance at 2e+06 eV = 0.9935
Mean nuclear loss, screened = 347.7 eV
Simulated ions = 20000
Simulated median nuclear loss = 67 eV
Simulated central 68% half-width = 101 eV
Forward-going variance share = 0.6960
Recoil-loss rms, forward-going ions = 5932.1 eV
Bohr electronic rms scale = 6748.3 eV
Nuclear/Bohr variance ratio = 1.110
Ion speed = 2.706 atomic units
Lindhard-Scharff stopping = 91.8 eV/angstrom
Electronic loss in slab = 9.076e+04 eV
Electronic loss / E = 0.0454
Variance ratio with slowing, straight path = 0.9737
all assertions hold
```
